Diffusion-limited microwave ignition field in a narrow tube

Problem

A remote plasma source for chamber cleaning is started by applying a microwave field to argon in a long dielectric tube. Find the field at which a few seed electrons begin to multiply when they are lost by diffusion to the wall. Express it through the diffusion length L, the mean electron energy u and the energy U spent per ionization. Then determine u and U for a model gas, and evaluate the field for a sapphire tube driven at 2.45 GHz with L = 3 mm.

Conventions

SI units are used. The electron has charge −e, with e > 0, mass m, speed w and kinetic energy ε = mw²/2. Angle brackets denote an average over the electrons, so that u = ⟨ε⟩. The tube has inner radius R and its axis is the z axis. The field in the gas points along z and is

E(t) = √2 E_rms cos ωt,

where ω is the angular frequency and E_rms is the root-mean-square value. The amplitude is √2 E_rms.

Premises

P1. The electrons are non-relativistic and so few that they neither interact with one another nor build up a space charge. The field is uniform over the tube, and the magnetic force is omitted.

P2. Each electron collides elastically with the atoms at a frequency ν that does not depend on its speed. A collision leaves the speed unchanged and makes the direction of motion random.

P3. An ionization adds one free electron and takes the ionization energy ε_i from the kinetic energy of the electrons. All other volume losses of energy (recoil of the atoms, excitation) and of electrons (attachment, recombination) are omitted.

P4. The wall absorbs every electron that reaches it and emits none. The electron density is set to zero at r = R, and the tube is long enough for its ends to be left out.

P5. The motion is diffusive. The mean free path and the amplitude of the oscillation in the field are small compared with L. The directed velocity is small compared with the root-mean-square speed. An electron stays in the gas for many collisions and many field periods, so that its heating may be averaged over a period and ionizing collisions may be left out of the momentum balance.

Ignition is defined as the threshold at which the electron population, with a steady energy distribution, neither grows nor decays.

Step 1. Power absorbed by one electron

Let w_d be the mean velocity of the electrons along z. By P2 the mean velocity after a collision is zero, so collisions remove directed momentum at the rate mνw_d. Because ν is the same for all speeds, the average of Newton's law is a closed equation:

m dw_d/dt = −√2 eE_rms cos ωt − mνw_d.   (1)

Solutions of the homogeneous equation decay as exp(−νt). For the periodic solution put w_d = A cos ωt + B sin ωt. The sine terms of (1) give νB = ωA, and the cosine terms give νA + ωB = −√2 eE_rms/m. Solving for A and B,

w_d = −(√2 eE_rms/m) (ν cos ωt + ω sin ωt)/(ν² + ω²).   (2)

The field does work on an electron at the mean rate −eE(t)w_d. Over one period cos² ωt averages to 1/2 and sin ωt cos ωt averages to zero. The absorbed power per electron is therefore

P = e²E_rms² ν/[m(ν² + ω²)].   (3)

It is convenient to define an effective field by

E_eff = E_rms/√(1 + ω²/ν²),   so that   P = e²E_eff²/(mν).   (4)

The power P does not depend on the energy distribution of the electrons.

Step 2. Diffusion coefficient

Take electrons of speed w and a coordinate y perpendicular to the axis, along which the field exerts no force. For random directions the mean of w_y² is w²/3. The probability that an electron flies for a time s without a collision is exp(−νs), and after a collision its velocity is uncorrelated with the earlier one. The mean product of two values of w_y separated by the time s is thus (w²/3) exp(−νs).

The displacement in a time t is the integral of w_y. Squaring this integral and averaging gives

⟨y²⟩ = 2 ∫₀ᵗ (t − s)(w²/3) exp(−νs) ds = (2w²/(3ν)) [t − (1 − exp(−νt))/ν].

For νt ≫ 1 the term in t dominates. Comparison with the definition ⟨y²⟩ = 2Dt gives the diffusion coefficient at the energy ε:

D(ε) = w²/(3ν) = 2ε/(3mν).   (5)

This is linear in ε, so its average over any energy distribution is fixed by the mean energy:

D = ⟨D(ε)⟩ = 2u/(3mν).   (6)

Step 3. Diffusion length and diffusion time

Heating and ionization act in the same way at every point (P1 to P3), and the wall condition is the same at every energy (P4). A distribution that is a product of a spatial profile φ and a function of energy therefore keeps this form, provided that diffusion does not change the shape of the profile. This requires

∇²φ = −φ/L²,   with φ = 0 at r = R,   (7)

which defines the diffusion length L. For a profile that depends on r alone, (7) reads φ″ + φ′/r + φ/L² = 0. This is Bessel's equation of order zero, and its solution that is finite on the axis is φ = J₀(r/L). The density must vanish at the wall and be positive inside, so R/L is the first zero j₁ of J₀:

L = R/j₁,   j₁ = 2.405.   (8)

In this profile the diffusion term D(ε)∇²φ equals −D(ε)φ/L². Electrons of energy ε are thus lost at the rate D(ε)/L². The mean loss rate is D/L², and its inverse is the diffusion time

τ = L²/D = 3mνL²/(2u).   (9)

Step 4. Balance of electron number

Let N be the number of electrons per unit length of tube and ν_i the mean number of ionizations per electron and unit time. Each ionization adds one electron, and by P3 and P4 the losses are those to the wall. Hence

dN/dt = (ν_i − 1/τ) N.

The population grows for ν_iτ > 1 and decays for ν_iτ < 1. At the threshold

ν_iτ = 1.   (10)

On average each electron produces one ionization during its diffusion time.

Step 5. Balance of energy

The electrons gain energy from the field at the rate NP and spend it on ionization at the rate Nν_iε_i. They also carry kinetic energy to the wall. By (5), (6) and (9), an electron of energy ε is lost at the rate ε/(uτ), so the energy carried off per unit time is N⟨ε²⟩/(uτ). Dividing by the number N/τ lost per unit time gives the mean energy of an escaping electron:

ε_w = ⟨ε²⟩/u.

The energy balance is then

d(Nu)/dt = N (P − ν_iε_i − ε_w/τ).

At the threshold N and u are constant, so the bracket vanishes. Multiplying it by τ and using (10),

Pτ = U,   where U = ε_i + ε_w.   (11)

An electron must gain the energy U within its diffusion time. This energy pays for one ionization and for the kinetic energy that leaves with the one electron lost in the same time. Since ⟨ε²⟩ ≥ u², the energy per ionization obeys U ≥ ε_i + u.

Step 6. The ignition field

Insert (4) and (9) into (11):

[e²E_eff²/(mν)] × [3mνL²/(2u)] = U.

The factor mν cancels, which leaves

(eE_eff L)² = 2uU/3.   (12)

Taking the positive root and returning to E_rms by (4) gives the result:

E_rms = (1/(eL)) √(2uU/3) √(1 + ω²/ν²).   (13)

The first root is an energy and eL is a charge times a length, so the right side is a field. Equation (13) holds under P1 to P5, with u and U taken at the threshold.

Step 7. The energies u and U in a model gas

Both energies are moments of the energy distribution. To find that distribution, add one premise.

P6. An electron ionizes as soon as its energy reaches ε_i. By P3 both electrons then start from zero energy.

(a) Heating as a random walk in velocity. During a free flight from t₀ to t₀ + s the field changes the velocity by

Δ = −(√2 eE_rms/(mω)) [sin ω(t₀ + s) − sin ωt₀].

The square of the bracket, averaged over the starting phase, is 1 − cos ωs. Averaging this over the flight times, with the weight ν exp(−νs), gives ω²/(ν² + ω²). Hence

⟨Δ²⟩ = 2e²E_rms²/[m²(ν² + ω²)].

The step does not depend on the speed, and by P2 it is randomly oriented with respect to the velocity at the start of the flight. A three-dimensional random walk with ν such small steps per unit time is a diffusion in velocity space, with the coefficient

K = ν⟨Δ²⟩/6 = e²E_eff²/(3m²ν).   (14)

This diffusion raises ⟨w²⟩ at the rate ν⟨Δ²⟩ and the mean energy at the rate mν⟨Δ²⟩/2. By (4) and (14), the latter rate equals P, in agreement with Step 1.

(b) The steady distribution. Let f(w) be the isotropic density of electrons in velocity space. At the threshold, diffusion in velocity balances the wall loss D(ε)/L² at every speed between zero and w_i = √(2ε_i/m):

(K/w²) d/dw (w² df/dw) = w² f/(3νL²).

Put x = w/w_i and f = g(x)/x, and let a prime now denote d/dx. Since (x²f′)′/x² = g″/x, the equation becomes

g″ = b²x²g,   (15)

where b² = w_i⁴/(3νKL²). With (14) and mw_i² = 2ε_i this is

b = 2ε_i/(eE_eff L).   (16)

(c) Boundary conditions. By P6 electrons are removed at x = 1, so g(1) = 0. The number of electrons that pass a given speed upward per unit time is −4πw²K df/dw, which is proportional to −x²f′ = g − xg′. In these units the flux that starts from zero speed is g(0), and the flux that arrives at the ionization energy is −g′(1). Each arriving electron returns two to zero speed. With the normalization g(0) = 1 the conditions are

g(0) = 1,   g(1) = 0,   g′(1) = −1/2.   (17)

Three conditions on a second-order equation fix the parameter b.

(d) Solution. In a power series that solves (15), the coefficient of xⁿ⁺⁴ is b²/[(n + 3)(n + 4)] times that of xⁿ. Starting from x and from 1 gives two independent solutions:

h(x) = x Σₖ aₖ (b²x⁴)ᵏ,   with a₀ = 1 and aₖ = aₖ₋₁/[4k(4k + 1)],

q(x) = Σₖ cₖ (b²x⁴)ᵏ,   with c₀ = 1 and cₖ = cₖ₋₁/[4k(4k − 1)],

where the sums run over the integers k ≥ 0.

The combination gh′ − g′h is constant, because its derivative gh″ − g″h vanishes by (15). At x = 0 it equals 1, and at x = 1 it equals h(1)/2 by (17). The threshold condition is therefore h(1) = 2, or

Σₖ aₖ b²ᵏ = 2.   (18)

The left side rises monotonically from 1 without bound as b increases, so there is one positive root:

b = 4.005.

The solution that meets (17) is g(x) = q(x) − q(1)h(x)/2, with q(1) = 2.769.

(e) Moments. Define Mₙ = ∫₀¹ xⁿ g(x) dx. Integrating the series term by term gives

M₁ = 0.1202,   M₃ = 0.03118,   M₅ = 0.01378.

The number of electrons in dx is proportional to x²f dx = xg dx, and ε = ε_i x². Thus u = ε_i M₃/M₁ and ⟨ε²⟩ = ε_i² M₅/M₁, and the definitions in Step 5 give

u = 0.259 ε_i,   ε_w = ε_i M₅/M₃ = 0.442 ε_i,   U = 1.442 ε_i.   (19)

(f) Check against the energy balance. Multiply (15) by x and by x³ in turn, integrate by parts from 0 to 1 and use (17):

b²M₃ = g′(1) + g(0) = 1/2,

b²M₅ = g′(1) + 6·M₁ = 6·M₁ − 1/2.

The sum is b²(M₃ + M₅) = 6·M₁. Since uU = ε_i²(M₃ + M₅)/M₁, it follows that 2uU/3 = 4ε_i²/b². By (16) the right side is (eE_eff L)², so the distribution reproduces (12). In the model gas the threshold is

eE_eff L = √(2uU/3) = 0.499 ε_i.   (20)

Step 8. Consequences

Under P1 to P6, u and U are fixed multiples of ε_i and do not depend on L, ν or ω. The dependence on these three quantities is therefore the one written out in (13).

At fixed ν and ω the ignition field is proportional to 1/L. Halving the radius divides the diffusion time by four, so the absorbed power must be four times as large and the field twice as large.

For ν ≫ ω the field tends to √(2uU/3)/(eL). In this limit P is proportional to 1/ν and τ to ν, so their product does not depend on the collision frequency.

For ν ≪ ω, with P5 still satisfied, the field tends to (ω/ν)√(2uU/3)/(eL). Here τ is proportional to ν, and so is P at fixed E_rms. The ignition field is inversely proportional to νL. Between the two limits it falls monotonically as ν increases.

Step 9. Numerical illustration

The sapphire tube has L = 3 mm, which by (8) corresponds to an inner radius R = 7.21 mm. The sapphire enters as the absorbing wall of P4, and E_rms is the field in the gas, so no property of the solid is needed. The frequency of 2.45 GHz gives ω = 1.54 × 10¹⁰ s⁻¹.

The argon fill is represented by a model gas that obeys P1 to P6, with an assumed ionization energy ε_i = 16 eV and an assumed collision frequency ν = 10¹⁰ s⁻¹. The results below are those of this model gas.

From (19) the energies are

u = 4.15 eV,   ε_w = 7.07 eV,   U = 23.1 eV.

From (6), (9) and (11) the diffusion coefficient, the diffusion time and the power needed per electron are

D = 48.7 m²/s,   τ = 185 ns,   P = U/τ = 2.00 × 10⁻¹¹ W.

The factors in (13) are

√(2uU/3) = 7.99 eV,   E_eff = 26.6 V/cm,   √(1 + ω²/ν²) = 1.84.

The conditions of P5 can now be checked. The root-mean-square speed is √(2u/m) = 1.21 × 10⁶ m/s, and dividing it by ν gives a mean free path of 0.121 mm, which is 0.040 of L. By (2) the amplitude of the directed velocity is √2 eE_eff/(mν), which is 0.055 of the root-mean-square speed. Dividing this amplitude by ω gives the amplitude of the oscillation, which is 0.0014 of L. All three ratios are below one tenth. The products ντ = 1850 and ωτ = 2850 show that an electron stays for many collisions and many periods.

The recoil loss omitted in P3 can be estimated from the same quantities. Scattering through an angle θ gives an atom of mass M, initially at rest, the energy m²w²(1 − cos θ)/M to first order in m/M. For random directions cos θ averages to zero, so the mean loss per collision is (2m/M)ε. With M = 40 amu, the loss in one diffusion time is (2m/M)uντ = 0.21 eV, or 0.91 % of U.

Multiplying E_eff by the frequency factor gives the diffusion-limited ignition field of the model gas in this tube:

E_rms = 48.9 V/cm,

which corresponds to a field amplitude √2 E_rms = 69.1 V/cm.